The Hellmann–Feynman theorem lets one compute a force from the density alone, provided the energy is stationary with respect to everything else in it that changes with the nuclei, which for the RPA means the orbitals and their eigenvalues. An RPA total energy evaluated on the orbitals of an ordinary Kohn–Sham calculation is not stationary: the orbitals solve the equations of one functional and are inserted into another. When a nucleus moves, the orbitals and eigenvalues change, and that change enters the energy at first order. In the four-electron model molecule treated below, the force on one nucleus computed from the Kohn–Sham density is $-0.3024$ Ha/bohr, while the slope of the RPA energy gives $-0.3339$ Ha/bohr, an error of 9% of the true force; the dipole moment comes out as $-0.200$ instead of $-0.271\ e\,$bohr. The missing piece can be had by differentiating the energy numerically, or by solving for the orbital response to each displacement, but the first route repeats the self-consistent calculation for every coordinate, and the second repeats a linear-response solve. The repetition is avoidable, because the energy depends on the orbitals only through the Kohn–Sham Green function $G$ (the usual $G_0$), and $G$ depends on the nuclei only through the Kohn–Sham potential.

Hartree atomic units are used. The system is closed-shell with real orbitals, a fixed even electron number $N$ and a gap, and the chemical potential $\mu$ lies inside the gap. The basis is an orthonormal set of grid points $k,l$ that does not move with the nuclei, so that the kinetic matrix $T$ and the interaction matrix $v$ (symmetric, positive definite) are independent of the nuclear positions. Local potentials are vectors, read as diagonal matrices inside matrix products, and $n_k$ is the number of electrons at point $k$. The Kohn–Sham Hamiltonian $H_s=T+v_s$, with local $v_s=v_{\rm ext}+v_{\rm Hxc}[n]$, has orbitals $\phi_p$ and levels $\xi_p=\varepsilon_p-\mu$; indices $i,j$ are occupied ($\xi<0$) and $a,b$ virtual ($\xi>0$). Per spin,

$$G(i\omega)=(i\omega+\mu-H_s)^{-1}=\sum_p\frac{\phi_p\phi_p^{T}}{i\omega-\xi_p}.$$

Every frequency integral below follows from one. For complex $x$ with nonzero real part, $1/(i\omega-x)=1/[i(\omega+ix)]$ has its pole at $\omega=-ix$, which lies in the upper half plane when ${\rm Re}\,x<0$. The factor $e^{i\omega0^+}$ allows closing there, and the residue gives

$$\int\!\frac{d\omega}{2\pi}\frac{e^{i\omega0^+}}{i\omega-x}=\theta_x,\qquad \theta_x=1\ \text{if}\ {\rm Re}\,x<0,\ \text{else}\ 0 .$$

Hence $\gamma=\int\frac{d\omega}{2\pi}e^{i\omega0^+}G=\sum_i\phi_i\phi_i^T$ is the density matrix per spin and $n_k=2\gamma_{kk}$. Products of poles converge without the factor. The partial-fraction identity $\prod_r(z-x_r)^{-1}=\sum_r (z-x_r)^{-1}\prod_{s\ne r}(x_r-x_s)^{-1}$ turns them into

$$I_2(x,y)=\frac{\theta_x-\theta_y}{x-y},\qquad I_3(x_1,x_2,x_3)=\sum_r\frac{\theta_{x_r}}{\prod_{s\neq r}(x_r-x_s)} .$$

Both vanish when all poles lie on one side, since the contour can then be closed on the other. For $I_3$ with one negative $x$ and positive $y,z$, the single term is $1/[(x-y)(x-z)]$. With one positive $x$ and negative $y,z$, the three terms with all $\theta=1$ would sum to zero, so the two that are present equal minus the absent one, $-1/[(x-y)(x-z)]$. These two forms stay finite as $y\to z$.

The independent-particle response is the convolution

$$\chi^0_{kl}(i\nu)=2\int\!\frac{d\omega}{2\pi}\,G_{kl}(i\omega+i\nu)\,G_{lk}(i\omega),$$

with 2 for spin. Poles $p$ in the first factor and $q$ in the second give $I_2(\xi_p-i\nu,\xi_q)$. With $\Delta_{ia}=\xi_a-\xi_i>0$, the choice $p=a,q=i$ yields $-1/(\Delta_{ia}-i\nu)$, the choice $p=i,q=a$ yields $-1/(\Delta_{ia}+i\nu)$, and their sum is $-2\Delta_{ia}/(\Delta_{ia}^2+\nu^2)$. With the pair matrix $P_{k,ia}=\phi_i(k)\phi_a(k)$ and $\Delta$ diagonal,

$$\chi^0(i\nu)=-4\,P\,\frac{\Delta}{\Delta^2+\nu^2}\,P^T ,$$

which is symmetric, even in $\nu$, negative semidefinite and independent of $\mu$. Varying $G^{-1}G=1$ with $\delta G^{-1}=-\delta v_s$ gives $\delta G=G\,\delta v_s\,G$, so $\delta n_k=2\int\frac{d\omega}{2\pi}\sum_lG_{kl}\,\delta v_{s,l}\,G_{lk}=[\chi^0(0)\,\delta v_s]_k$: the sign and factor in the definition are those of the static density response. Holding $\mu$ fixed is allowed because a small $\delta v_s$ leaves it inside the gap.

The RPA energy is defined as $E=E_{\rm EXX}+E_c$, with

$$E_{\rm EXX}=2\,{\rm Tr}\,T\gamma+v_{\rm ext}\!\cdot n+\tfrac12\,n^Tvn-\sum_{kl}\gamma_{kl}^2v_{kl}+E_{nn},$$

$$E_c=\frac12\int_{-\infty}^{\infty}\!\frac{d\nu}{2\pi}\,{\rm Tr}\big[\ln(1-\chi^0v)+\chi^0v\big].$$

The logarithm is real because $1-\chi^0v$ is similar to $1-v^{1/2}\chi^0v^{1/2}$, whose eigenvalues are at least 1. Through the convolution, $E_c$ is a functional of $G$ that can be varied in any direction $\delta G$, not only along $G\,\delta v_s\,G$. Since ${\rm Tr}\ln A=\ln\det A$ has the variation ${\rm Tr}\,A^{-1}\delta A$, and here $\delta A=-\delta\chi^0v$, moving $v$ cyclically to the front gives

$$\delta E_c=-\frac12\int\!\frac{d\nu}{2\pi}{\rm Tr}\big[W^c(i\nu)\,\delta\chi^0(i\nu)\big],\qquad W^c=W-v,\quad W=v(1-\chi^0v)^{-1}.$$

The $-v$ comes from the linear term $\chi^0v$. The screened interaction can be written $W=(v^{-1}-\chi^0)^{-1}$, so it is symmetric and even in $\nu$ like $\chi^0$. The product rule gives two terms,

$${\rm Tr}[W^c\delta\chi^0]=2\int\!\frac{d\omega}{2\pi}\sum_{kl}W^c_{lk}(i\nu)\big[\delta G_{kl}(i\omega+i\nu)G_{lk}(i\omega)+G_{kl}(i\omega+i\nu)\,\delta G_{lk}(i\omega)\big].$$

In the first term, under the double integral, put $\omega'=\omega+\nu$, $\nu'=-\nu$ and exchange the names $k$ and $l$. It becomes $W^c_{kl}(-i\nu')\,G_{kl}(i\omega'+i\nu')\,\delta G_{lk}(i\omega')$, which equals the second term because $W^c_{kl}(-i\nu')=W^c_{lk}(i\nu')$. The prefactor is therefore $-\tfrac12\cdot2\cdot2=-2$, and

$$\delta E_c=2\int\!\frac{d\omega}{2\pi}{\rm Tr}\big[\Sigma^c(i\omega)\,\delta G(i\omega)\big],\qquad \Sigma^c_{kl}(i\omega)=-\int\!\frac{d\nu}{2\pi}G_{kl}(i\omega+i\nu)\,W^c_{kl}(i\nu).$$

The remaining 2 counts the two spin channels, each of which receives the same $\delta G$. The exchange energy varies as $-2\sum_{kl}\gamma_{kl}v_{kl}\,\delta\gamma_{lk}=2\,{\rm Tr}\,\Sigma^x\delta\gamma$ with $\Sigma^x_{kl}=-\gamma_{kl}v_{kl}$. This is the formula for $\Sigma^c$ with $v$ in place of $W^c$, since the $\nu$ integral of $G$ with its convergence factor is $\gamma$. The full GW self-energy, built with $W=v+W^c$ and the Kohn–Sham $G$, is thus the derivative of $E_x+E_c$; the derivative of $E_c$ alone is its correlation part.

The remaining terms depend on $G$ through $\gamma$. At fixed $v_{\rm ext}$ their variation is $2\,{\rm Tr}[(T+v_{\rm ext}+v_H)\delta\gamma]$ with $v_H=vn$. Define $v_{xc}=v_s-v_{\rm ext}-v_H$, so that $T+v_{\rm ext}+v_H=H_s-v_{xc}$. The $H_s$ part drops out. With a gap and fixed $N$, $\gamma$ stays a projector, and varying $\gamma^2=\gamma$ gives $\delta\gamma=\gamma\,\delta\gamma+\delta\gamma\,\gamma$. Multiplying by $\gamma$ on both sides gives $\gamma\,\delta\gamma\,\gamma=2\gamma\,\delta\gamma\,\gamma$, so the occupied–occupied block vanishes; multiplying by $1-\gamma$ on both sides gives zero for the virtual–virtual block. $H_s$ is diagonal in the orbital basis and sees only diagonal elements of $\delta\gamma$, so ${\rm Tr}\,H_s\delta\gamma=0$. Collecting terms, inserting $\delta G=G\,\delta v_s\,G$ and cycling the trace,

$$\delta E=\delta E_{nn}+n\cdot\delta v_{\rm ext}+\Delta n\cdot\delta v_s,$$

$$\Delta n_k=2\int\!\frac{d\omega}{2\pi}\big[G(\Sigma^x+\Sigma^c-v_{xc})G\big]_{kk}.$$

The vector $\Delta n$ is the derivative of $E$ with respect to $v_s$ at fixed $v_{\rm ext}$. It is also the density change that the Dyson equation produces to first order in $\Sigma-v_{xc}$. A constant $\delta v_s$ changes neither the orbitals nor the differences $\Delta_{ia}$, so it leaves $E$ unchanged, and therefore $\sum_k\Delta n_k=0$.

The frequency integrals can be done in closed form. Write $\chi^0=-4YRY^T$ with $Y=P\Delta^{1/2}$ and $R=(\Delta^2+\nu^2)^{-1}$. Expanding $W$ gives $W^c=v\chi v$ with $\chi=\sum_{m\ge0}\chi^0(v\chi^0)^m$, and regrouping the factors,

$$\chi=-4Y\sum_{m}R\,(-4Y^TvY\,R)^mY^T=-4Y\,(\mathcal M+\nu^2)^{-1}Y^T,\qquad \mathcal M=\Delta^2+4\Delta^{1/2}K\Delta^{1/2},$$

where $K=P^TvP$ and the sum is $(R^{-1}+4Y^TvY)^{-1}$. The closed form satisfies $\chi=\chi^0+\chi^0v\chi$ whether or not the series converges. Let $\mathcal M X_s=\Omega_s^2X_s$ with orthonormal $X_s$, and $w_s=\sqrt{2/\Omega_s}\;vYX_s$. Since $4/(\Omega^2+\nu^2)=(2/\Omega)\cdot2\Omega/(\Omega^2+\nu^2)$,

$$W^c(i\nu)=-\sum_sw_sw_s^T\,\frac{2\Omega_s}{\Omega_s^2+\nu^2}.$$

The same matrices give the energy. The identity $\det(1+AB)=\det(1+BA)$ yields $\det(1-\chi^0v)=\det(1+4RY^TvY)=\prod_s(\Omega_s^2+\nu^2)/\prod_{ia}(\Delta_{ia}^2+\nu^2)$. The integral $\int_0^\infty\ln\frac{\Omega^2+\nu^2}{\Delta^2+\nu^2}d\nu$ equals $\pi(\Omega-\Delta)$, because it vanishes at $\Omega=\Delta$ and its $\Omega$ derivative is $\int_0^\infty 2\Omega/(\Omega^2+\nu^2)\,d\nu=\pi$. The linear term integrates to $-4\sum K_{ia,ia}\cdot\pi/2$. The even integrand makes the prefactor $1/2\pi$ on the half axis, so $E_c=\frac12\big[\sum_s\Omega_s-\sum_{ia}(\Delta_{ia}+2K_{ia,ia})\big]$.

For the self-energy, split $2\Omega/(\Omega^2+\nu^2)=-1/(i\nu-\Omega)+1/(i\nu+\Omega)$ and treat pole $m$ of $G(i\omega+i\nu)$ as a pole in $\nu$ at $x=\xi_m-i\omega$. The integral is $-I_2(\Omega,x)+I_2(-\Omega,x)=\theta_x/(\Omega-x)+(1-\theta_x)/(-\Omega-x)$, that is $1/(i\omega-\xi_m+\Omega)$ for occupied $m$ and $1/(i\omega-\xi_m-\Omega)$ for virtual $m$. The minus signs in $\Sigma^c$ and in $W^c$ cancel, and in the orbital basis

$$\Sigma^c_{pq}(i\omega)=\sum_{ms}\frac{U_{p,ms}U_{q,ms}}{i\omega-\eta_{ms}},\quad U_{p,ms}=\sum_k\phi_p(k)\phi_m(k)w_s(k),\quad \eta_{ms}=\xi_m+{\rm sgn}(\xi_m)\Omega_s .$$

The matrix $D^c=\int\frac{d\omega}{2\pi}G\Sigma^cG$ has elements $\sum_{ms}U_pU_q\,I_3(\xi_p,\eta,\xi_q)$, with the index $ms$ suppressed. For two occupied orbitals only $\eta>0$ contributes, as the lone positive pole; for two virtual orbitals only $\eta<0$, as the lone negative pole:

$$D^c_{ij}=-\sum_{\eta>0}\frac{U_iU_j}{(\eta-\xi_i)(\eta-\xi_j)},\qquad D^c_{ab}=+\sum_{\eta<0}\frac{U_aU_b}{(\eta-\xi_a)(\eta-\xi_b)} .$$

In the mixed block the lone pole is $\xi_i$ when $\eta>0$, giving $1/[(\xi_i-\xi_a)(\xi_i-\eta)]$, and $\xi_a$ when $\eta<0$, giving $-1/[(\xi_a-\xi_i)(\xi_a-\eta)]$:

$$D^c_{ia}=\frac{1}{\xi_i-\xi_a}\Big[\sum_{\eta>0}\frac{U_iU_a}{\xi_i-\eta}+\sum_{\eta<0}\frac{U_iU_a}{\xi_a-\eta}\Big].$$

The static operator needs only $I_2(\xi_p,\xi_q)$ and fills only the mixed block, $D^x_{ia}=(\Sigma^x-v_{xc})_{ia}/(\xi_i-\xi_a)$. Then $\Delta n_k=2\sum_{pq}\phi_p(k)(D^x+D^c)_{pq}\phi_q(k)$. The occupied block is negative semidefinite and the virtual block positive semidefinite: correlation moves weight out of the occupied space into the virtual space. Since $D^x$ has no diagonal, $\sum_k\Delta n_k=0$ requires the traces of the two blocks to cancel. No denominator contains a difference of two occupied or of two virtual levels, so degeneracies on one side of the gap do no harm. The bare difference $\xi_i-\xi_a$ is a denominator only in the mixed block, but the diagonal blocks can also grow without bound as the gap closes, because $\Omega_s$ can then go to zero as well.

It remains to find how $v_s$ responds to a parameter $\lambda$ that enters $v_{\rm ext}$ and $E_{nn}$, such as a nuclear coordinate or a field strength. With the kernel $f_{kl}=\partial v_{{\rm Hxc},k}/\partial n_l$ and $\chi^0\equiv\chi^0(0)$ from here on, self-consistency gives $dv_s=\partial v_{\rm ext}+f\,dn$ and $dn=\chi^0\,dv_s$. Eliminating $dn$,

$$\frac{dv_s}{d\lambda}=(1-f\chi^0)^{-1}\frac{\partial v_{\rm ext}}{\partial\lambda}.$$

Used as it stands, this is one linear solve per parameter. But the energy needs only the scalar product with $\Delta n$, and $a^TB^{-1}b=[(B^T)^{-1}a]^Tb$ for any invertible $B$. With $B=1-f\chi^0$ and symmetric $\chi^0$, $B^T=1-\chi^0f^T$, so that

$$\frac{dE}{d\lambda}=\frac{\partial E_{nn}}{\partial\lambda}+(n+z)\cdot\frac{\partial v_{\rm ext}}{\partial\lambda},\qquad (1-\chi^0f^T)\,z=\Delta n .$$

The equation for $z$ contains no reference to $\lambda$. One self-energy and one solve (the Z-vector step) give an effective density $n+z$, and every force $F_A=-dE/dR_A$ and every first-order property coupled through a local potential is an electrostatic sum over it. Written as $z=\Delta n+\chi^0f^Tz$, the equation says that $z$ is $\Delta n$ plus the density that the Kohn–Sham system induces in response to the potential $f^Tz$. The columns of $\chi^0$ sum to zero because $\sum_k\phi_i(k)\phi_a(k)=0$, so $\sum_kz_k=\sum_k\Delta n_k=0$ and $n+z$ holds $N$ electrons. The kernel is that of the potential which generated the orbitals, not an RPA kernel. It is symmetric when $v_{\rm Hxc}$ is the derivative of an energy functional, being then a second derivative; for a model potential that is not, the transpose must in general be kept. The solve exists when $1-f\chi^0$ is invertible, which is the condition for the Kohn–Sham solution to follow $\lambda$ smoothly. For a symmetric positive definite $f$, multiplying the equation by $f^{1/2}$ gives $(1-f^{1/2}\chi^0f^{1/2})f^{1/2}z=f^{1/2}\Delta n$, with eigenvalues at least 1, so the solution is unique and $z^Tfz\le\Delta n^Tf\Delta n$. This bounds one norm of $z$, not its projection on a given $\partial v_{\rm ext}/\partial\lambda$.

Two limits follow from the formulas. If $v_s$ is chosen so that $\Delta n=0$, which is the linearized Sham–Schlüter equation for the optimized effective potential of the RPA, then $z=0$ and the Hellmann–Feynman force with $n$ is exact, whatever the kernel. And for two electrons with $v_{xc}=-v_H/2$, $(\Sigma^x\phi_1)_k=-\phi_1(k)\sum_lv_{kl}\phi_1(l)^2=-\tfrac12v_{H,k}\phi_1(k)$, so $D^x=0$ and only correlation contributes to $z$.

Translation invariance shows what is lost if the solve is skipped. In the continuum limit, shifting all nuclei by $s$ shifts all fields, so $\delta v_{\rm ext}=-s\,v_{\rm ext}'$ and $\delta v_s=-s\,v_s'$, while $E$ and $E_{nn}$ do not change. The variation formula gives $n\cdot v_{\rm ext}'+\Delta n\cdot v_s'=0$. For bound eigenstates $n\cdot v_s'=0$, since $v_s'$ is proportional to the commutator of the momentum with $H_s$. If $v_{\rm Hxc}$ exerts no net force on its own density, as holds for any multiple of $v_H$ by the antisymmetry of the pair force, then $n\cdot v_{\rm ext}'=0$ and so $\Delta n\cdot v_s'=0$. Replacing $z$ by $\Delta n$ gives a net force $+\Delta n\cdot v_{\rm ext}'=-\Delta n\cdot v_{\rm Hxc}'$, which no symmetry of a heteronuclear molecule forces to vanish.

The example is a one-dimensional model with round parameters. All charges interact through $1/\sqrt{x^2+1}$. Nuclei with $Z_1=3$ and $Z_2=1$ sit at $R_1=-0.8$ and $R_2=0.8$ bohr, so $E_{nn}=3/\sqrt{1.6^2+1}=1.589997$ Ha. Four electrons move on 61 points with spacing $h=0.4$ bohr and the sinc kinetic matrix $T_{kk}=\pi^2/6h^2$, $T_{kl}=(-1)^{k-l}/[h^2(k-l)^2]$, which leaves $2\times59=118$ particle–hole pairs. The orbitals come from the Fermi–Amaldi potential $v_{\rm Hxc}=(1-1/N)v_H$, so $v_{xc}=-v_H/4$ and $f=\tfrac34v$. A uniform field $\mathcal E$ adds $+\mathcal Ex$ to $v_{\rm ext}$ and $-\mathcal E\sum_AZ_AR_A$ to $E_{nn}$, which makes the dipole $-dE/d\mathcal E=\sum_AZ_AR_A-\sum_kx_k(n_k+z_k)$. For the nuclei, $\partial v_{\rm ext}/\partial R_A=-Z_A(x-R_A)[(x-R_A)^2+1]^{-3/2}$.

The lowest levels are $-0.973399$, $-0.298190$ and $-0.099918$ Ha, so the gap is $0.198272$ Ha, and the lowest singlet RPA excitation is $\Omega=0.237794$ Ha. The energy is $E=-4.739786-0.062041=-4.801828$ Ha after rounding, with $E_c$ the same from frequency quadrature and from the plasmon sum. The numerical check tests each link against an independent evaluation. The pole forms of $\chi^0$, $\Sigma^c$ and $D$ are compared with direct frequency integration. The functional derivative is tested along a $\delta G$ with poles at $0.7$ and $-0.9$ Ha and random symmetric residues, a direction that no local potential generates: finite differences of $E_c$ and $2\int{\rm Tr}\,\Sigma^c\delta G$ both give $-0.001175459$ Ha. The block traces of $D^c$ are $-0.049404$ and $+0.049404$ per spin. Along the test potential $b(x)=e^{-(x-0.5)^2}+0.3\sin x$ added to $v_s$, the slopes of $E_{\rm EXX}$ and $E_c$ are $0.042188$ and $-0.075154$ Ha, matching the exchange and correlation parts of $\Delta n\cdot b$. When nucleus 1 moves, ${\rm Tr}\,T\,d\gamma/dR_1=0.103755$ Ha/bohr while ${\rm Tr}\,H_s\,d\gamma/dR_1$ vanishes to numerical noise.

Since the equation for $z$ is linear, $z=z_x+z_c$ follows the split $\Delta n=\Delta n_x+\Delta n_c$. In Ha/bohr, the Hellmann–Feynman, exchange and correlation parts add up as

$$F_1=-0.302402-0.027514-0.003945=-0.333861,$$

$$F_2=+0.302416+0.027519+0.003939=+0.333874,$$

that is $-17.168$ and $+17.168$ eV/Å; the signs mean that the nuclei push apart at this separation. The dipole in $e\,$bohr is

$$-0.199677-0.166435+0.094854=-0.271258,$$

or $-0.689$ debye. Finite differences of the energy, with the Kohn–Sham equations solved again at each displaced geometry or field, reproduce the first two terms as the slope of $E_{\rm EXX}$ and the third as the slope of $E_c$, tested to $10^{-7}$ Ha/bohr for the forces and $10^{-6}\ e\,$bohr for the dipole. At this separation most of the force correction is exchange: $0.0275$ of the $0.0315$ Ha/bohr by which the Hellmann–Feynman value of $F_1$ misses. In the dipole the exchange and correlation parts have opposite signs. The net force is $1.3\times10^{-5}$ Ha/bohr rather than zero. Each force matches the slope of the discretized energy far more closely than that, so the remainder belongs to the grid and its finite extent, which are what break translation invariance; the calculation does not separate the two.

With $z$ replaced by $\Delta n$, the forces become $-0.331207$ and $+0.351965$ Ha/bohr, in error by 0.8% and 5.4% of the true values, and the net force is $0.020758$ Ha/bohr. The dipole becomes $-0.394385\ e\,$bohr, in error by 45% of the true value. The solve lowers the summed magnitude from $\sum_k|\Delta n_k|=0.2396$ to $\sum_k|z_k|=0.1546$ electrons, and it shrinks the dipole correction from $-0.394385+0.199677=-0.194708$ to $-0.071581\ e\,$bohr. For $F_1$ it does the opposite: the correction grows from $-0.331207+0.302402=-0.028805$ to $-0.031459$ Ha/bohr. This is compatible with the norm bound, which says nothing about single projections, and it shows that screening cannot be imitated by one scale factor on $\Delta n$.

The transpose is tested with a potential built for that purpose only, $v_{{\rm Hxc},k}=\tfrac34v_{H,k}+c\,(n_k/h)\,v_{H,k}$ with $c=0.2$ bohr. Its kernel has the extra term $c\,(\delta_{kl}v_{H,k}+n_kv_{kl})/h$, whose second part is not symmetric. The formula gives $F_1=-0.336883$ Ha/bohr in agreement with finite differences, while $f$ in place of $f^T$ gives $-0.338822$ Ha/bohr; for the dipole the two values are $-0.185421$ and $-0.183384\ e\,$bohr. The change of the dipole from $-0.271$ to $-0.185\ e\,$bohr is the dependence of a non-self-consistent RPA energy on the potential that supplies its orbitals. The gradient formula is exact for that energy and does not remove the dependence.

The derivation used the gap three times: to hold $\mu$ fixed, to keep $\gamma$ a projector, and in the denominators $\xi_i-\xi_a$. For a metal, or whenever fractional occupations are set by the levels relative to $\mu$ and so change with $v_s$, $\delta\gamma$ acquires diagonal elements, ${\rm Tr}\,H_s\delta\gamma$ need not vanish, and the shift of $\mu$ must be followed. It used a fixed basis: with atom-centred functions the matrices $T$ and $v$ and the overlap depend on $R_A$, and further explicit (Pulay) terms appear that are not contained in the formula above. It used locality of $v_s$ and $v_{\rm ext}$ to reduce the trace to a diagonal: with a Hartree–Fock or hybrid reference, or a nonlocal pseudopotential, $\delta v_s$ is a full matrix and the whole matrix $2(D^x+D^c)$ takes the place of $\Delta n$. A nonlocal $\delta v_{\rm ext}$ is contracted with $2\gamma$ instead of $n$ in the explicit term, and $f$ acts on the full $\delta\gamma$ when the reference contains exact exchange. The transposition argument carries over unchanged. For open shells each spin has its own $G$, $\Sigma$ and $\Delta n$, the spin factors of 2 become sums, and $f$ couples the two channels within the single solve.

## Numerical output

Only the program's output is given here, without the listing.

```
grid: 61 points, spacing 0.4 bohr; N = 4; Z1, Z2 = 3, 1
R1, R2 = -0.8, 0.8 bohr; particle-hole pairs = 118
eps1, eps2, eps3 = -0.973399, -0.298190, -0.099918 Ha
gap = 0.198272 Ha; mu = -0.199054 Ha; lowest Omega = 0.237794 Ha
E_EXX = -4.73978636 Ha; E_nn = 1.58999682 Ha; E_RPA = -4.80182764 Ha
E_c quadrature = -0.0620412806 Ha; plasmon sum = -0.0620412806 Ha
max error chi convolution (nu = 0.5 Ha) = 2.4e-15 1/Ha
max error Sigma_c convolution (w = 0.4 Ha) = 2.4e-15 Ha
test delta G poles = 0.7, -0.9 Ha
dE_c along delta G: finite diff = -0.001175459 Ha; 2 Tr Sigma_c dG = -0.001175459 Ha
max error D residues vs quadrature = 2.9e-14
Tr D_oo = -0.04940400; Tr D_vv = 0.04940400 (per spin)
int|dn_x| = 0.273436; int|dn_c| = 0.309377 electrons
int|dn| = 0.239585; int|z| = 0.154584 electrons
dE/dv_s along b, EXX: fd = 0.042188201; dn_x.b = 0.042188201 Ha
dE/dv_s along b, corr: fd = -0.075153661; dn_c.b = -0.075153661 Ha
Tr H_s dgamma/dR1 = -4.8e-12; Tr T dgamma/dR1 = 0.103755 Ha/bohr
max error dn/dR1 response vs fd = 2.7e-10 1/bohr
6th-order fd steps: 0.0025 bohr, 0.00025 Ha/(e bohr)
F1 Hellmann-Feynman (n) = -0.30240206 Ha/bohr
F1 exchange z_x = -0.02751449; correlation z_c = -0.00394458 Ha/bohr
F1 fd of E_EXX = -0.32991655; fd of E_c = -0.00394458 Ha/bohr
F1 total analytic = -0.33386113; total fd = -0.33386113 Ha/bohr
F1 without solve (z -> dn) = -0.33120748 Ha/bohr
F2 Hellmann-Feynman (n) = 0.30241590 Ha/bohr
F2 exchange z_x = 0.02751860; correlation z_c = 0.00393926 Ha/bohr
F2 fd of E_EXX = 0.32993450; fd of E_c = 0.00393926 Ha/bohr
F2 total analytic = 0.33387376; total fd = 0.33387376 Ha/bohr
F2 without solve (z -> dn) = 0.35196548 Ha/bohr
dipole Hellmann-Feynman (n) = -0.19967741 e bohr
dipole exchange z_x = -0.16643451; correlation z_c = 0.09485367 e bohr
dipole fd of E_EXX = -0.36611193; fd of E_c = 0.09485367 e bohr
dipole total analytic = -0.27125826; total fd = -0.27125826 e bohr
dipole without solve (z -> dn) = -0.39438526 e bohr
net force: full = 1.3e-05; without solve = 0.020758 Ha/bohr
F1 = -17.16783 eV/A; F2 = 17.16848 eV/A
dipole = -0.68947 debye
asymmetric-kernel test, c = 0.2 bohr; gap = 0.096647 Ha:
  F1 analytic = -0.33688333; fd = -0.33688333; no transpose = -0.33882164 Ha/bohr
  F2 analytic = 0.33684471; fd = 0.33684471; no transpose = 0.33758715 Ha/bohr
  dipole analytic = -0.18542106; fd = -0.18542106; no transpose = -0.18338425 e bohr
  4th-order fd steps: 0.005 bohr, 0.001 Ha/(e bohr)
  |4th-order fd - analytic| = 5.1e-11, 4.3e-11 Ha/bohr, 2.3e-06 e bohr
  |6th-order fd - analytic| = 4.7e-13, 2.7e-14 Ha/bohr, 1.9e-11 e bohr
all good
```
